# Phase cycling as a Fourier filter, applied to double-quantum selection: a program that tests the result

```python
# RESULT UNDER TEST
# Shift all pulses of one block by phi_k = 2 pi k/N and average the transients
# with weights exp(+i d phi_k). Only pathways whose coherence-order change in
# that block equals d modulo N survive, and they survive with weight one.
# Symbols: p = coherence order, [Iz, rho_p] = p rho_p; N = number of steps;
# d = target change; nu1, nu2 = offsets (Hz); J = coupling (Hz);
# tau = total echo delay (s); t1 = evolution time (s).
# Signal S = Tr(I+ rho)/Tr(Iz^2), which detects p = -1. Units with hbar = 1.
import numpy as np
from scipy.linalg import expm

PI = np.pi


def spin_operators(n):
    """Single-spin operators [axis][spin] for n spins 1/2."""
    half = [np.array([[0, 1], [1, 0]], complex) / 2,
            np.array([[0, -1j], [1j, 0]], complex) / 2,
            np.array([[1, 0], [0, -1]], complex) / 2]
    return [[np.kron(np.kron(np.eye(2**j), s), np.eye(2**(n - j - 1)))
             for j in range(n)] for s in half]


def pulse(total, flip, phase):
    return expm(-1j * flip * (np.cos(phase) * total[0]
                              + np.sin(phase) * total[1]))


def excitation(total, ham, tau, flip, phase):
    """flip - tau/2 - 2 flip - tau/2 - flip, all with the same phase."""
    free = expm(-1j * ham * tau / 2)
    a, b = pulse(total, flip, phase), pulse(total, 2 * flip, phase)
    return a @ free @ b @ free @ a


def readout(total, ham, tau, flip, phase):
    """flip - tau/2 - 2 flip - tau/2."""
    free = expm(-1j * ham * tau / 2)
    return free @ pulse(total, 2 * flip, phase) @ free @ pulse(total, flip, phase)


def order_matrix(total):
    m = np.diag(total[2]).real
    return np.rint(m[:, None] - m[None, :]).astype(int)


def cycle(func, N, d):
    """Average of func(phase) with the receiver weights of an N-step cycle."""
    return sum(np.exp(2j * PI * d * k / N) * func(2 * PI * k / N)
               for k in range(N)) / N


def passed(N, d, pmax):
    """Orders passed, from the explicit sum over phases."""
    return [p for p in range(-pmax, pmax + 1)
            if abs(cycle(lambda f: np.exp(-1j * p * f), N, d)) > 1e-9]


def show(z):
    return f"{round(z.real, 4) + 0.0:+.4f} {round(z.imag, 4) + 0.0:+.4f}i"


# ---- filter table and shortest cycle that isolates one order
for N in range(1, 13):
    for d in range(-3, 4):
        assert passed(N, d, 8) == [p for p in range(-8, 9) if (p - d) % N == 0]
for pmax in range(1, 7):
    for d in range(-pmax, pmax + 1):
        shortest = next(N for N in range(1, 30) if passed(N, d, pmax) == [d])
        assert shortest == pmax + abs(d) + 1
pair_cycles = [N for N in range(1, 13) if {-2, 2} <= set(passed(N, 2, 2))]
assert pair_cycles == [1, 2, 4]
print("Orders passed for |p| <= 6, starting from p = 0:")
for N, d in [(2, 2), (3, 2), (4, 2), (5, 2)]:
    print(f"  N={N}, d={d}: {passed(N, d, 6)}")
print("Cycle lengths passing both +2 and -2:", pair_cycles)
print("Shortest N isolating p=+2 for |p| <= 2:",
      next(N for N in range(1, 30) if passed(N, 2, 2) == [2]))

# ---- three strongly coupled spins, imperfect pulses: cycle versus projection
ops3 = spin_operators(3)
tot3 = [sum(axis) for axis in ops3]
ham3 = sum(2 * PI * v * ops3[2][j] for j, v in enumerate([60., -35., 10.]))
for i, j, coupling in [(0, 1, 40.), (0, 2, 25.), (1, 2, 15.)]:
    ham3 = ham3 + 2 * PI * coupling * sum(ops3[a][i] @ ops3[a][j]
                                          for a in range(3))
ord3 = order_matrix(tot3)


def state3(phase):
    v = excitation(tot3, ham3, 0.03, np.radians(70), phase)
    return v @ tot3[2] @ v.conj().T


reference3 = state3(0.0)
for p in range(-3, 4):
    assert np.linalg.norm(reference3[ord3 == p]) > 1e-3
worst = 0.0
for N in range(1, 8):
    for d in range(-3, 4):
        projected = np.where((ord3 - d) % N == 0, reference3, 0)
        worst = max(worst, np.abs(cycle(state3, N, d) - projected).max())
assert worst < 1e-11
print(f"Three-spin test, largest cycle-projection difference: {worst:.1e}")

# ---- two weakly coupled spins: parameters of the worked example
nu1, nu2, J, tau = 120.0, -50.0, 10.0, 0.040
ideal, actual = PI / 2, np.radians(80.0)
points, dwell = 100, 0.002
t1 = np.arange(points) * dwell
ops = spin_operators(2)
tot = [sum(axis) for axis in ops]
ham = 2 * PI * (nu1 * ops[2][0] + nu2 * ops[2][1] + J * ops[2][0] @ ops[2][1])
energy = np.diag(ham).real
order = order_matrix(tot)
evolution = np.exp(-1j * (energy[:, None] - energy[None, :])[None]
                   * t1[:, None, None])
raising = tot[0] + 1j * tot[1]
norm = np.trace(tot[2] @ tot[2]).real


def prepared(flip, phase, rho0, hamiltonian=ham):
    v = excitation(tot, hamiltonian, tau, flip, phase)
    return v @ rho0 @ v.conj().T


def detect(rho, flip, phase=0.0):
    r = readout(tot, ham, tau, flip, phase)
    observable = r.conj().T @ raising @ r
    return np.einsum('sr,trs->t', observable, rho[None] * evolution) / norm


def signal(flip, exc_phase=0.0, read_phase=0.0, rho0=tot[2]):
    return detect(prepared(flip, exc_phase, rho0), flip, read_phase)


print(f"Offsets {nu1:.0f} and {nu2:.0f} Hz; J = {J:.0f} Hz; "
      f"tau = {1e3 * tau:.0f} ms")
print(f"t1 grid: {points} points, step {1e3 * dwell:.0f} ms, "
      f"bin width {1 / (points * dwell):.0f} Hz")

# ---- ideal pulses: product-operator results versus matrix propagation
c, s = np.cos(PI * J * tau), np.sin(PI * J * tau)
omega = 2 * PI * (nu1 + nu2)
dq_y = 2 * (ops[0][0] @ ops[1][1] + ops[1][0] @ ops[0][1])
assert np.allclose(prepared(ideal, 0.0, tot[2]), c * tot[2] + s * dq_y, atol=1e-11)
assert np.abs(dq_y[np.abs(order) != 2]).max() < 1e-14
one = signal(ideal)
four = cycle(lambda f: signal(ideal, f), 4, 2)
five = cycle(lambda f: signal(ideal, f), 5, 2)
assert np.allclose(one, 1j * (c**2 - s**2 * np.cos(omega * t1)), atol=1e-10)
assert np.allclose(four, -1j * s**2 * np.cos(omega * t1), atol=1e-10)
assert np.allclose(five, -0.5j * s**2 * np.exp(-1j * omega * t1), atol=1e-10)
print(f"cos(pi J tau) = {c:.4f}, sin(pi J tau) = {s:.4f}, "
      f"sin^2 = {s**2:.4f}, cos^2 = {c**2:.4f}")
print(f"Double-quantum frequency nu1+nu2 = {nu1 + nu2:.0f} Hz")
print("Ideal pulses, signal at t1 = 2 ms (dimensionless):")
for name, data in [("one transient", one), ("N=4, d=2", four), ("N=5, d=2", five)]:
    print(f"  {name}: {show(data[1])}")

# ---- misset pulses: transients and their combination at one t1
print(f"Misset pulses: {np.degrees(actual):.0f} and "
      f"{np.degrees(2 * actual):.0f} degrees")
print("Four transients at t1 = 2 ms: pulse phase, receiver phase (deg), signal")
for k in range(4):
    phase_deg = 90 * k
    print(f"  {phase_deg:3d} {(-2 * phase_deg) % 360:3d}  "
          f"{show(signal(actual, np.radians(phase_deg))[1])}")
filtered = cycle(lambda f: signal(actual, f), 4, 2)
print(f"  combined (N=4, d=2): {show(filtered[1])}")
print("Five-step cycle, pulse phases (deg):", [72 * k for k in range(5)])
print("Five-step cycle, receiver phases (deg):",
      [(-2 * 72 * k) % 360 for k in range(5)])
rho_dq = np.where(np.abs(order) == 2, prepared(actual, 0.0, tot[2]), 0)
assert np.allclose(filtered, detect(rho_dq, actual), atol=1e-11)

# ---- spectral amplitude of each order, identified by its t1 frequencies
lines = {0: [0, nu1 - nu2, nu2 - nu1],
         1: [nu1 + J / 2, nu1 - J / 2, nu2 + J / 2, nu2 - J / 2],
         2: [nu1 + nu2]}
lines[-1] = [-f for f in lines[1]]
lines[-2] = [-f for f in lines[2]]


def amplitudes(data):
    """Root-sum-square line amplitude for p = -2..2; no other bin may hold signal."""
    spectrum = np.fft.ifft(data)      # (1/M) sum S exp(+2 pi i f t1)
    used, result = set(), []
    for p in range(-2, 3):
        bins = [int(round(f * points * dwell)) % points for f in lines[p]]
        assert not used & set(bins)
        used |= set(bins)
        result.append(np.linalg.norm(spectrum[bins]))
    rest = [b for b in range(points) if b not in used]
    assert np.abs(spectrum[rest]).max() < 1e-10
    return np.array(result)


def row(name, values):
    print(f"  {name:<16}" + " ".join(f"{v:.4f}" for v in values))


single = amplitudes(signal(actual))
assert single.min() > 1e-3
print("Line amplitude (root sum of squares) for p = -2 -1 0 +1 +2:")
row("one transient", single)
for N in (2, 3, 4, 5):
    result = amplitudes(cycle(lambda f: signal(actual, f), N, 2))
    expected = [a if (p - 2) % N == 0 else 0.0
                for p, a in zip(range(-2, 3), single)]
    assert np.allclose(result, expected, atol=1e-10)
    row(f"N={N}, d=2", result)

# ---- cycling the readout block instead of the excitation block
for N in range(2, 7):
    for d in range(-2, 3):
        by_excitation = cycle(lambda f: signal(actual, f), N, d)
        by_readout = cycle(lambda f: signal(actual, 0.0, f), N, -1 - d)
        assert np.allclose(by_excitation, by_readout, atol=1e-10)

# ---- residual transverse magnetization before the excitation block
residual = 0.1
start = tot[2] + residual * tot[0]
averaged = cycle(lambda f: prepared(actual, f, start), 4, 2)
pathways = np.zeros_like(start)
for p0 in range(-2, 3):
    after = prepared(actual, 0.0, np.where(order == p0, start, 0))
    pathways += np.where((order - p0 - 2) % 4 == 0, after, 0)
assert np.allclose(averaged, pathways, atol=1e-11)
leaky = amplitudes(cycle(lambda f: signal(actual, f, 0.0, start), 4, 2))
clean = amplitudes(cycle(lambda f: signal(actual, 0.0, f, start), 4, 1))
assert min(leaky[1], leaky[3]) > 1e-4 and leaky[2] < 1e-10
assert clean[1:4].max() < 1e-10 and min(clean[0], clean[4]) > 1e-2
print(f"Initial state Iz + {residual} Ix, same columns:")
row("excitation N=4", leaky)
row("readout N=4", clean)

# ---- a transverse field of fixed phase during the delays breaks the filter
field = 2.0
ham_leak = ham + 2 * PI * field * tot[0]


def unwanted_fraction(hamiltonian):
    rho = cycle(lambda f: prepared(actual, f, tot[2], hamiltonian), 4, 2)
    return np.linalg.norm(rho[np.abs(order) != 2]) / np.linalg.norm(rho)


without, with_field = unwanted_fraction(ham), unwanted_fraction(ham_leak)
assert without < 1e-11 and with_field > 1e-3
print(f"Fixed-phase transverse field in the delays: {field:.0f} Hz")
print(f"Unwanted-order norm / total norm after N=4: {with_field:.4f}")
print(f"Same ratio without that field: {without:.1e}")

print("done: every assertion held")
```

Output:

```
Orders passed for |p| <= 6, starting from p = 0:
  N=2, d=2: [-6, -4, -2, 0, 2, 4, 6]
  N=3, d=2: [-4, -1, 2, 5]
  N=4, d=2: [-6, -2, 2, 6]
  N=5, d=2: [-3, 2]
Cycle lengths passing both +2 and -2: [1, 2, 4]
Shortest N isolating p=+2 for |p| <= 2: 5
Three-spin test, largest cycle-projection difference: 7.0e-16
Offsets 120 and -50 Hz; J = 10 Hz; tau = 40 ms
t1 grid: 100 points, step 2 ms, bin width 5 Hz
cos(pi J tau) = 0.3090, sin(pi J tau) = 0.9511, sin^2 = 0.9045, cos^2 = 0.0955
Double-quantum frequency nu1+nu2 = 70 Hz
Ideal pulses, signal at t1 = 2 ms (dimensionless):
  one transient: +0.0000 -0.4811i
  N=4, d=2: +0.0000 -0.5766i
  N=5, d=2: -0.3485 -0.2883i
Misset pulses: 80 and 160 degrees
Four transients at t1 = 2 ms: pulse phase, receiver phase (deg), signal
    0   0  -0.1756 -0.5769i
   90 180  -0.0199 +0.5914i
  180   0  +0.0077 -0.5074i
  270 180  +0.2060 +0.8088i
  combined (N=4, d=2): -0.0885 -0.6211i
Five-step cycle, pulse phases (deg): [0, 72, 144, 216, 288]
Five-step cycle, receiver phases (deg): [0, 216, 72, 288, 144]
Line amplitude (root sum of squares) for p = -2 -1 0 +1 +2:
  one transient   0.3058 0.1098 0.0793 0.0967 0.4617
  N=2, d=2        0.3058 0.0000 0.0793 0.0000 0.4617
  N=3, d=2        0.0000 0.1098 0.0000 0.0000 0.4617
  N=4, d=2        0.3058 0.0000 0.0000 0.0000 0.4617
  N=5, d=2        0.0000 0.0000 0.0000 0.0000 0.4617
Initial state Iz + 0.1 Ix, same columns:
  excitation N=4  0.3058 0.0149 0.0000 0.0108 0.4617
  readout N=4     0.3057 0.0000 0.0000 0.0000 0.4615
Fixed-phase transverse field in the delays: 2 Hz
Unwanted-order norm / total norm after N=4: 0.0197
Same ratio without that field: 8.6e-17
done: every assertion held
```
